# The local doubles residual in projected atomic orbitals: verification in Python

```python
# Local doubles residual in projected atomic orbitals (PAOs), closed shell:
#   R_ij = W_ij[T] + F T_ij S + S T_ij F - sum_k S (f_ik T_kj + f_kj T_ik) S
# S, F : overlap and Fock matrices of the PAOs; f : Fock matrix of the
# localized occupied orbitals; T_ij : amplitudes, zero outside the pair domain;
# W_ij : projected fluctuation potential, equal to K_ij = (ri|sj) for MP2.
# Within each domain X satisfies X'SX = 1 and X'FX = diag(e). Amplitudes are
# stored as Tbar, with T = X Tbar X', and the step is
#   dTbar = -X'RX / (e_a + e_b - f_ii - f_jj).
# Tests: a small model in its complete Fock space, and butadiene against
# canonical MP2. Algebra in atomic units, printed energies in eV.
import numpy as np
import scipy.sparse as sp
from scipy.constants import physical_constants
from pyscf import gto, scf, mp, ao2mo

EV = physical_constants["Hartree energy in eV"][0]


def pseudocanonical(S, F, members, tau):
    """Orthonormal, Fock-diagonal basis of one domain, padded to all PAOs."""
    block = np.ix_(members, members)
    s, U = np.linalg.eigh(S[block])
    keep = s > tau
    X = U[:, keep] / np.sqrt(s[keep])
    e, V = np.linalg.eigh(X.T @ F[block] @ X)
    padded = np.zeros((len(S), len(e)))
    padded[members] = X @ V
    return padded, e, s


def fock_part(T, S, F, f):
    """Fock part of the residual for all pairs i <= j, from PAO amplitudes."""
    I, J = np.triu_indices(len(f))
    G = np.tensordot(f, T, 1)
    G = G + G.transpose(1, 0, 3, 2)
    t = T[I, J]
    return F @ (t @ S) + S @ (t @ F - G[I, J] @ S)


def pair_energies(K, T):
    return np.sum(K * (2 * T - T.swapaxes(2, 3)), axis=(2, 3))


def expand(matrices, Tbar, pairs, shape):
    """Arrays M Tbar M' for every ordered pair."""
    out = np.zeros(shape)
    for M, t, (i, j) in zip(matrices, Tbar, pairs):
        value = M @ t @ M.T
        out[i, j] = value
        if i != j:
            out[j, i] = value.T
    return out


def solve(K, S, F, f, domains, tau=1e-6, fluctuation=None, tol=1e-7):
    """Iterate the local equations; returns amplitudes, energy, steps, bases.

    The coupling between pairs is taken from S T S, which stays bounded even
    when a kept overlap eigenvalue is small.
    """
    pairs = list(zip(*np.triu_indices(len(f))))
    bases = [pseudocanonical(S, F, sorted(domains[i] | domains[j]), tau)
             for i, j in pairs]
    Xs = [b[0] for b in bases]
    SXs = [S @ X for X in Xs]
    gaps = [b[1][:, None] + b[1][None, :] - f[i, i] - f[j, j]
            for b, (i, j) in zip(bases, pairs)]
    Tbar = [np.zeros_like(gap) for gap in gaps]
    f_off = f - np.diag(np.diag(f))
    for iteration in range(1, 201):
        G = np.tensordot(f_off, expand(SXs, Tbar, pairs, K.shape), 1)
        G = G + G.transpose(1, 0, 3, 2)
        if fluctuation is None:
            W = K
        else:
            W = fluctuation(expand(Xs, Tbar, pairs, K.shape))
        drive = W - G
        worst = 0.0
        for p, (i, j) in enumerate(pairs):
            Rbar = Xs[p].T @ drive[i, j] @ Xs[p] + gaps[p] * Tbar[p]
            worst = max(worst, np.abs(Rbar).max())
            Tbar[p] = Tbar[p] - Rbar / gaps[p]
        if worst < tol:
            T = expand(Xs, Tbar, pairs, K.shape)
            return T, pair_energies(K, T).sum(), iteration, bases
    raise RuntimeError(f"not converged, last residual {worst:.2e}")


# ---------- model with 3 occupied and 3 virtual orbitals, full Fock space ----
rng = np.random.default_rng(7)
no, nv = 3, 3
n = no + nv
eye2 = sp.identity(2, format="csr")
parity = sp.csr_matrix(np.diag([1.0, -1.0]))
lower = sp.csr_matrix(np.array([[0.0, 1.0], [0.0, 0.0]]))


def annihilator(p):
    op = sp.identity(1, format="csr")
    for q in range(2 * n):
        factor = parity if q < p else (lower if q == p else eye2)
        op = sp.kron(op, factor, format="csr")
    return op


ann = [annihilator(p) for p in range(2 * n)]
E = [[sum(ann[2 * p + s].T @ ann[2 * q + s] for s in (0, 1)).tocsr()
      for q in range(n)] for p in range(n)]
flat = [E[p][q] for p in range(n) for q in range(n)]
E_down = sp.vstack(flat, format="csr")
E_across = sp.hstack(flat, format="csr")
dim = 4 ** n
ref = np.zeros(dim)
ref[int("1" * (2 * no) + "0" * (2 * nv), 2)] = 1.0

noise = rng.normal(size=(n, n)) * 0.07
fock = noise + noise.T + np.diag([-1.0] * no + [1.0] * nv)
fock[:no, no:] = 0.0
fock[no:, :no] = 0.0
factors = rng.normal(size=(4, n, n)) * 0.08
factors = factors + factors.transpose(0, 2, 1)
g = np.einsum("Lpq,Lrs->pqrs", factors, factors)
core_h = (fock - 2 * np.einsum("pqkk->pq", g[:, :, :no, :no])
          + np.einsum("pkkq->pq", g[:, :no, :no, :]))
one_body = core_h - 0.5 * np.einsum("pqqs->ps", g)
F_op = sum(fock[p, q] * E[p][q] for p in range(n) for q in range(n)).tocsr()


def two_body(G, v):
    w = (E_down @ v).reshape(n * n, dim)
    return 0.5 * (E_across @ (G.reshape(n * n, n * n) @ w).ravel())


def hamiltonian(v):
    w = (E_down @ v).reshape(n * n, dim)
    return one_body.ravel() @ w + two_body(g, v)


def exponential(G, v, sign):
    total, term = v.copy(), v
    for k in (1, 2, 3):
        term = sign * two_body(G, term) / k
        total = total + term
    return total


kets = np.array([[[[E[no + a][i] @ (E[no + b][j] @ ref) for b in range(nv)]
                   for a in range(nv)] for j in range(no)] for i in range(no)])
bras = (2 * kets + kets.transpose(0, 1, 3, 2, 4)) / 6

# five PAO-like functions in a three-dimensional virtual space
Q = rng.normal(size=(nv, 5))
Q[:, 2] = 0.6 * Q[:, 0] - 0.8 * Q[:, 1]
Sm, Fm, fm = Q.T @ Q, Q.T @ fock[no:, no:] @ Q, fock[:no, :no]
Km = Q.T @ g[no:, :no, no:, :no].transpose(1, 3, 0, 2) @ Q
Im, Jm = np.triu_indices(no)


def project(v):
    return Q.T @ (bras @ v) @ Q


def embed(T):
    G = np.zeros((n,) * 4)
    G[no:, :no, no:, :no] = (Q @ T @ Q.T).transpose(2, 0, 3, 1)
    return G


Tr = rng.normal(size=(no, no, 5, 5)) * 0.1
Tr = Tr + Tr.transpose(1, 0, 3, 2)
Gr = embed(Tr)
err_metric = np.abs(project(two_body(Gr, ref)) - Sm @ Tr @ Sm).max()
err_K = np.abs(project(hamiltonian(ref)) - Km).max()
transformed = exponential(Gr, F_op @ exponential(Gr, ref, 1), -1)
err_fock = np.abs(project(transformed)[Im, Jm]
                  - fock_part(Tr, Sm, Fm, fm)).max()
assert max(err_metric, err_K, err_fock) < 1e-10

# amplitudes along a null vector of S change neither residual nor energy
null = np.linalg.eigh(Sm)[1][:, 0]
Tn = Tr.copy()
Tn[0, 1] += np.outer(null, rng.normal(size=5))
Tn[1, 0] = Tn[0, 1].T
err_null = max(np.abs(fock_part(Tn, Sm, Fm, fm)
                      - fock_part(Tr, Sm, Fm, fm)).max(),
               abs(pair_energies(Km, Tn).sum() - pair_energies(Km, Tr).sum()))
assert np.abs(Tn - Tr).max() > 0.01 and err_null < 1e-10

# truncated, redundant domains: insert the solution into the PAO residual
small = [{0, 1, 2}, {0, 1, 2}, {1, 3}]
T_loc, E_local, _, b_loc = solve(Km, Sm, Fm, fm, small, tol=1e-11)
R_loc = Km[Im, Jm] + fock_part(T_loc, Sm, Fm, fm)
err_pao = amplified = 0.0
for R, (X, _, _), i, j in zip(R_loc, b_loc, Im, Jm):
    members = sorted(small[i] | small[j])
    err_pao = max(err_pao, np.abs(R[np.ix_(members, members)]).max())
    amplified = max(amplified, np.abs(X.T @ R @ X).max())
s_model = min(b[2][b[2] > 1e-6].min() for b in b_loc)
assert err_pao < 1e-9

# the same domains by a direct solution in the space of configurations
pao_kets = np.einsum("ar,ijabx,bs->ijrsx", Q, kets, Q, optimize=True)
B = np.array([pao_kets[i, j, r, s] for i, j in zip(Im, Jm)
              for r in small[i] | small[j] for s in small[i] | small[j]]).T
left, singular, _ = np.linalg.svd(B, full_matrices=False)
B = left[:, singular > 1e-10 * singular[0]]
A = B.T @ (F_op @ B) - 2 * np.trace(fm) * np.eye(B.shape[1])
rhs = B.T @ hamiltonian(ref)
E_direct = -rhs @ np.linalg.solve(A, rhs)
err_domain = abs(E_local - E_direct)
assert err_domain < 1e-9


# coupled-cluster doubles with the same step, full fluctuation potential
def fluctuation(T):
    G = embed(T)
    psi = exponential(G, ref, 1)
    return project(exponential(G, hamiltonian(psi) - F_op @ psi, -1))


everything = [set(range(5))] * no
Tcc, E_cc, steps_cc, _ = solve(Km, Sm, Fm, fm, everything,
                               fluctuation=fluctuation, tol=1e-10)
Gcc = embed(Tcc)
psi_cc = exponential(Gcc, ref, 1)
err_cc = np.abs(bras @ exponential(Gcc, hamiltonian(psi_cc), -1)).max()
err_cc_energy = abs(ref @ hamiltonian(psi_cc) - ref @ hamiltonian(ref) - E_cc)
assert err_cc < 1e-8 and err_cc_energy < 1e-9

# ---------- butadiene ---------------------------------------------------------
r_double, r_single, r_CH = 1.34, 1.46, 1.09


def shift(start, length, degrees):
    a = np.radians(degrees)
    return start + length * np.array([np.cos(a), np.sin(a), 0.0])


C2 = np.array([-r_single / 2, 0.0, 0.0])
C3 = -C2
C1, C4 = shift(C2, r_double, 120), shift(C3, r_double, 300)
hydrogens = [shift(C1, r_CH, 60), shift(C1, r_CH, 180), shift(C2, r_CH, 240),
             shift(C3, r_CH, 60), shift(C4, r_CH, 240), shift(C4, r_CH, 0)]
xyz = np.array([C1, C2, C3, C4] + hydrogens)
symbols = ["C"] * 4 + ["H"] * 6
mol = gto.M(atom=[(s, tuple(x)) for s, x in zip(symbols, xyz)],
            basis="6-31g*", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.chkfile = None
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
ncore, nocc, nao = 4, mol.nelectron // 2, mol.nao
E_canonical = mp.MP2(mf, frozen=ncore).kernel()[0]

S_ao, F_ao, C = mf.get_ovlp(), mf.get_fock(), mf.mo_coeff
slices = mol.aoslice_by_atom()[:, 2:4]
sval, svec = np.linalg.eigh(S_ao)
S_half = (svec * np.sqrt(sval)) @ svec.T

# Pipek-Mezey localization by plane rotations, with Loewdin populations
L = C[:, ncore:nocc].copy()
Y = S_half @ L
nval = L.shape[1]


def by_atom(u, v):
    return np.add.reduceat(u * v, slices[:, 0])


for sweep in range(300):
    largest = 0.0
    for s in range(nval):
        for t in range(s + 1, nval):
            half = (by_atom(Y[:, s], Y[:, s]) - by_atom(Y[:, t], Y[:, t])) / 2
            cross = by_atom(Y[:, s], Y[:, t])
            sin4, cos4 = 2 * half @ cross, half @ half - cross @ cross
            if np.hypot(sin4, cos4) < 1e-12:
                continue
            angle = np.arctan2(sin4, cos4) / 4
            largest = max(largest, abs(angle))
            c, d = np.cos(angle), np.sin(angle)
            rotation = np.array([[c, -d], [d, c]])
            Y[:, [s, t]] = Y[:, [s, t]] @ rotation
            L[:, [s, t]] = L[:, [s, t]] @ rotation
    if largest < 1e-8:
        break
assert np.allclose(L.T @ S_ao @ L, np.eye(nval), atol=1e-9)

P = np.eye(nao) - C[:, :nocc] @ C[:, :nocc].T @ S_ao
S, F, f = P.T @ S_ao @ P, P.T @ F_ao @ P, L.T @ F_ao @ L
K = ao2mo.general(mol.intor("int2e", aosym="s8"), (P, L, P, L), compact=False)
K = np.ascontiguousarray(K.reshape(nao, nval, nao, nval).transpose(1, 3, 0, 2))

population = 2 * np.add.reduceat(Y ** 2, slices[:, 0], axis=0)
cutoff_population, bond_limit = 0.2, 1.6
distance = np.linalg.norm(xyz[:, None] - xyz[None], axis=2)
atoms = [set(np.flatnonzero(population[:, i] > cutoff_population))
         for i in range(nval)]
atoms_ext = [set(np.flatnonzero(distance[sorted(a)].min(axis=0) < bond_limit))
             for a in atoms]


def functions(atom_sets):
    return [{m for a in group for m in range(*slices[a])}
            for group in atom_sets]


def amplitude_count(bases):
    return sum(len(b[1]) ** 2 for b in bases)


bond, extended = functions(atoms), functions(atoms_ext)
full = [set(range(nao))] * nval
T_full, E_full, steps_full, b_full = solve(K, S, F, f, full)
_, E_ext, steps_ext, b_ext = solve(K, S, F, f, extended)
_, E_bond, steps_bond, b_bond = solve(K, S, F, f, bond)
tau_coarse = 1e-3
_, E_coarse, _, b_coarse = solve(K, S, F, f, bond, tau=tau_coarse)
_, E_uncoupled, _, _ = solve(K, S, F, np.diag(np.diag(f)), full)

is_pz = np.array([lab[2].endswith("p") and lab[3] == "z"
                  for lab in mol.ao_labels(fmt=None)])
pz_weight = (Y[is_pz] ** 2).sum(axis=0)
p1, p2 = sorted(np.argsort(pz_weight)[-2:])
assert pz_weight[[p1, p2]].min() > 0.9
f_cut = f.copy()
f_cut[p1, p2] = f_cut[p2, p1] = 0.0
T_cut, E_cut, _, _ = solve(K, S, F, f_cut, full)

spectrum = b_full[0][2]
n_null = int(np.sum(spectrum < 1e-6))
assert n_null == nocc
assert np.allclose(b_full[0][1], mf.mo_energy[nocc:], atol=1e-5)
Iv, Jv = np.triu_indices(nval)
err_full = np.abs(K[Iv, Jv] + fock_part(T_full, S, F, f)).max()
assert err_full < 1e-6
assert abs(E_full - E_canonical) < 2e-6
assert E_full < E_ext + 1e-6 and E_ext < E_bond + 1e-6

_, e_pi, s_pi = pseudocanonical(S, F, sorted(bond[p1]), 1e-6)
off = np.abs(f - np.diag(np.diag(f)))
pe, pe_cut = pair_energies(K, T_full), pair_energies(K, T_cut)


def dropped(bases):
    return sum(len(b[2]) - len(b[1]) for b in bases)


print("MODEL: largest deviations (atomic units)")
print(f"projection S T S           {err_metric:.1e}")
print(f"projection of H on K       {err_K:.1e}")
print(f"Fock part of residual      {err_fock:.1e}")
print(f"redundant amplitudes       {err_null:.1e}")
print(f"PAO residual at solution   {err_pao:.1e}")
print(f"  same, times X' and X     {amplified:.1e}")
print(f"  smallest kept s          {s_model:.1e}")
print(f"truncated-domain energy    {err_domain:.1e}")
print(f"CCD defining equation      {err_cc:.1e}")
print(f"CCD iterations             {steps_cc}")
print("BUTADIENE, RHF and frozen-core MP2, 6-31G*")
print(f"C=C, C-C, C-H lengths      {r_double} {r_single} {r_CH} angstrom")
print(f"basis functions = PAOs     {nao}")
print(f"occupied, correlated       {nocc}, {nval}")
print(f"virtual orbitals           {nao - nocc}")
print(f"pairs i<=j                 {len(b_full)}")
print(f"null vectors of full S     {n_null}")
print(f"largest null eigenvalue    {np.abs(spectrum[:n_null]).max():.1e}")
print(f"smallest nonzero one       {spectrum[n_null]:.3e}")
print(f"population cutoff          {cutoff_population} electrons")
print(f"neighbour distance limit   {bond_limit} angstrom")
for name, group in (("bond", atoms), ("extended", atoms_ext)):
    sizes = [len(a) for a in group]
    print(f"atoms per {name} domain: {min(sizes)} to {max(sizes)}")
print(f"pi domain: PAOs, kept      {len(s_pi)}, {len(e_pi)}")
print(f"pi domain: smallest s      {s_pi[0]:.3e}")
print(f"pi domain: lowest e_a      {e_pi[0] * EV:.3f} eV")
print(f"pi domain: highest e_a     {e_pi[-1] * EV:.3f} eV")
print(f"f_ii of the pi orbitals    {f[p1, p1] * EV:.3f} eV")
print(f"|f_ij| between pi orbitals {off[p1, p2] * EV:.3f} eV")
print(f"largest |f_ij|, i != j     {off.max() * EV:.3f} eV")
print(f"canonical MP2 correlation  {E_canonical * EV:.4f} eV")
print(f"canonical MP2 correlation  {E_canonical:.6f} hartree")
for name, energy, steps, bases in (
        ("full", E_full, steps_full, b_full),
        ("extended", E_ext, steps_ext, b_ext),
        ("bond", E_bond, steps_bond, b_bond)):
    print(f"{name}: energy {energy * EV:.4f} eV, "
          f"{100 * energy / E_canonical:.2f} percent")
    print(f"{name}: iterations {steps}, amplitudes {amplitude_count(bases)}")
print(f"full minus canonical       {(E_full - E_canonical) * EV:.1e} eV")
print(f"no coupling, full domains  {E_uncoupled * EV:.4f} eV")
print(f"no coupling: change        {(E_uncoupled - E_full) * EV:.4f} eV")
print(f"no pi-pi coupling: change  {(E_cut - E_full) * EV:.4f} eV")
print(f"pi same-orbital pair       {pe[p1, p1] * EV:.4f} eV")
print(f"  without pi-pi coupling   {pe_cut[p1, p1] * EV:.4f} eV")
print(f"pi-pi' pair (ij plus ji)   {2 * pe[p1, p2] * EV:.4f} eV")
print(f"  without pi-pi coupling   {2 * pe_cut[p1, p2] * EV:.4f} eV")
print(f"bond, tau 1e-6: dropped    {dropped(b_bond)} vectors in all pairs")
print(f"bond, tau {tau_coarse:.0e}: dropped    {dropped(b_coarse)} vectors")
print(f"coarser tau: change        {(E_coarse - E_bond) * EV:.5f} eV")
print("checks complete")
```

Running it gives:

```
MODEL: largest deviations (atomic units)
projection S T S           1.8e-15
projection of H on K       1.4e-17
Fock part of residual      7.1e-15
redundant amplitudes       8.9e-15
PAO residual at solution   1.0e-12
  same, times X' and X     1.9e-10
  smallest kept s          1.9e-06
truncated-domain energy    2.7e-13
CCD defining equation      1.3e-11
CCD iterations             16
BUTADIENE, RHF and frozen-core MP2, 6-31G*
C=C, C-C, C-H lengths      1.34 1.46 1.09 angstrom
basis functions = PAOs     68
occupied, correlated       15, 11
virtual orbitals           53
pairs i<=j                 66
null vectors of full S     15
largest null eigenvalue    4.7e-16
smallest nonzero one       3.769e-03
population cutoff          0.2 electrons
neighbour distance limit   1.6 angstrom
atoms per bond domain: 2 to 2
atoms per extended domain: 4 to 6
pi domain: PAOs, kept      28, 27
pi domain: smallest s      6.488e-07
pi domain: lowest e_a      4.034 eV
pi domain: highest e_a     83.509 eV
f_ii of the pi orbitals    -10.239 eV
|f_ij| between pi orbitals 1.688 eV
largest |f_ij|, i != j     3.295 eV
canonical MP2 correlation  -13.6003 eV
canonical MP2 correlation  -0.499800 hartree
full: energy -13.6003 eV, 100.00 percent
full: iterations 12, amplitudes 185394
extended: energy -13.5869 eV, 99.90 percent
extended: iterations 12, amplitudes 152644
bond: energy -13.3918 eV, 98.47 percent
bond: iterations 12, amplitudes 75259
full minus canonical       2.8e-09 eV
no coupling, full domains  -13.3354 eV
no coupling: change        0.2648 eV
no pi-pi coupling: change  0.0177 eV
pi same-orbital pair       -0.6033 eV
  without pi-pi coupling   -0.5990 eV
pi-pi' pair (ij plus ji)   -0.0882 eV
  without pi-pi coupling   -0.0852 eV
bond, tau 1e-6: dropped    113 vectors in all pairs
bond, tau 1e-03: dropped    227 vectors
coarser tau: change        0.03263 eV
checks complete
```
